\section*{Inverse-cube valley splitting in a hard-wall silicon well}

\section{What symmetry and dimensions fix}

Electrons in a (001) silicon well occupy two conduction valleys at wavenumbers $\pm k_0$ along the growth axis $x$. In the effective-mass approximation both valleys share one envelope,
\begin{equation}
F_n=\sqrt{\frac2L}\,\sin\frac{n\pi (x+L/2)}{L},\qquad
E_n=\frac{\hbar^2\pi^2n^2}{2mL^2},
\end{equation}
for walls at $x=\pm L/2$ and longitudinal mass $m$. Each level is then doubly degenerate, apart from spin. A smooth flat well cannot supply the large wavenumber $2k_0$ that connects the valleys. The walls can.

A wall's short-range effect is a local bilinear form in $F$ and $F'$. Since $F=0$ at a hard wall, the lowest surviving term is $|F'|^2$, and
\begin{equation}
|F_n'(\pm L/2)|^2=\frac{2\pi^2n^2}{L^3}. \label{slope}
\end{equation}
To turn this into an energy we need $\hbar^2/m$ times a length. Let the left wall have the intervalley matrix element $(\hbar^2/2m)|F'|^2\eta\,e^{i(\varphi+k_0L)}$, with $\eta$ a length and $k_0L$ the phase due to its position. Reflection exchanges both walls and valleys, so the right wall contributes the complex conjugate. The sum is real, and the splitting is twice its magnitude:
\begin{equation}
\Delta E_n=\frac{\hbar^2}{2m}\,\frac{2\pi^2n^2}{L^3}\,4\eta\,
|\cos(k_0L+\varphi)|. \label{form}
\end{equation}
The inverse cube is therefore an envelope over an oscillation with thickness. A microscopic model must supply $\eta$ and $\varphi$, and must show whether $\eta$ vanishes.

\section{The two-band chain}

Take sites $x_j$ with spacing $d$, each with one $s$ and one $p$ orbital. With real on-site energies and nearest-neighbour hoppings, the amplitudes obey
\begin{align}
Es_j&=\varepsilon_s s_j+V_{ss}(s_{j+1}+s_{j-1})+V_{sp}(p_{j+1}-p_{j-1}),\\
Ep_j&=\varepsilon_p p_j+V_{pp}(p_{j+1}+p_{j-1})-V_{sp}(s_{j+1}-s_{j-1}).
\end{align}
The sign changes in the $V_{sp}$ terms express the odd parity of the $p$ orbital. Insert $(s_j,p_j)=(S,P)e^{ikx_j}$ and define
\begin{equation}
a=\varepsilon_s+2V_{ss}\cos kd,\quad
b=\varepsilon_p+2V_{pp}\cos kd,\quad
t=2V_{sp}\sin kd .
\end{equation}
The equations become $(a-E)S+itP=0$ and $-itS+(b-E)P=0$. Writing $P=-igS$ gives a real ratio $g$ in two equivalent forms,
\begin{equation}
g=\frac{E-a}{t}=\frac{t}{E-b},\qquad (E-a)(E-b)=t^2. \label{g}
\end{equation}
At fixed energy $g(-k)=-g(k)$, because $t$ is odd and $a$ is even.

Assume that one band has its lowest energy $E_0$ at $\pm k_0$, with $0<k_0d<\pi$, $V_{sp}\ne0$ and positive curvature $E''(k_0)=\hbar^2/m$. The dispersion condition is a quadratic equation in $\cos kd$ whose leading coefficient is $4(V_{ss}V_{pp}+V_{sp}^2)$, assumed nonzero. Just above $E_0$ its two roots give four real wavenumbers $\pm k_1,\pm k_2$. Set
\begin{equation}
k_1=K+q,\qquad k_2=K-q,\qquad q>0 .
\end{equation}
Both lie on the same band at the same energy. Expanding $E(K+q)-E(K-q)=0$ and dividing by $2q$ gives
\begin{equation}
E'(K)+\frac{q^2}{6}E'''(K)+O(q^4)=0 .
\end{equation}
Near the minimum $E'(K)\simeq E''(k_0)(K-k_0)$, hence
\begin{equation}
K=k_0-\frac{E'''(k_0)}{6E''(k_0)}q^2+O(q^4),\qquad
E=E_0+\frac{\hbar^2q^2}{2m}+O(q^4). \label{Kshift}
\end{equation}
The shift of $K$ changes the energy only at order $q^4$, because $E'(k_0)=0$.

\section{Boundary conditions at the chain ends}

Let the chain have $N$ sites. Extend a solution to phantom sites $0$ and $N+1$, and put the walls there, so that $L=(N+1)d$. The hopping matrix towards the next site is
\begin{equation}
T=\begin{pmatrix}V_{ss}&V_{sp}\\-V_{sp}&V_{pp}\end{pmatrix},\qquad
\det T=V_{ss}V_{pp}+V_{sp}^2 .
\end{equation}
The bulk equation at site $N$ contains $T\psi_{N+1}$, where $\psi=(s,p)^{\mathsf T}$. The true equation there has no such term, so $T\psi_{N+1}=0$. Since $\det T\ne0$, both components of $\psi_{N+1}$ vanish. The same argument with $T^{\mathsf T}$ gives $\psi_0=0$. There are four conditions for four waves.

Reflection about the centre sends $s(x)$ to $s(-x)$ and $p(x)$ to $-p(-x)$. Adding the waves $k$ and $-k$ gives an even state; subtracting them gives an odd one:
\begin{align}
\text{even:}\quad &s=\cos kx,\quad p=g\sin kx,\\
\text{odd:}\quad &s=\sin kx,\quad p=-g\cos kx .
\end{align}
Combine the $k_1$ and $k_2$ waves with unknown coefficients. With $\theta_i=k_iL/2$ and $g_i=g(k_i)$, both components can vanish at $x=L/2$ only if
\begin{align}
\text{even:}\quad &g_2\cos\theta_1\sin\theta_2=g_1\sin\theta_1\cos\theta_2,\\
\text{odd:}\quad &g_2\sin\theta_1\cos\theta_2=g_1\cos\theta_1\sin\theta_2 .
\end{align}
Because $\theta_1+\theta_2=KL$ and $\theta_1-\theta_2=qL$,
\begin{align}
2\sin\theta_1\cos\theta_2&=\sin KL+\sin qL,\\
2\cos\theta_1\sin\theta_2&=\sin KL-\sin qL .
\end{align}
For the even states this yields $(g_1+g_2)\sin qL=-(g_1-g_2)\sin KL$. For the odd states the right side changes sign. Thus
\begin{equation}
\sin qL=\mp R\sin KL,\qquad R=\frac{g_1-g_2}{g_1+g_2}, \label{rule}
\end{equation}
with the upper sign for even states. No small-$q$ approximation has entered this rule. Its root $q=0$ is discarded, since there the two waves coincide.

\section{Expansion for a wide well}

Near the minimum $g_1$ and $g_2$ have the same sign, and
\begin{equation}
R=\tanh\!\left[\tfrac12\ln\frac{g_1}{g_2}\right]
=\Lambda q+O(q^3),\qquad
\Lambda=\left.\frac{\partial\ln|g|}{\partial k}\right|_{k_0,E_0}.
\end{equation}
The odd expansion holds because $K$ and $E$ are even in $q$. The length $\Lambda$ measures how fast the orbital mixture changes across a valley.

To evaluate it, differentiate both forms of $g$ in (\ref{g}). They agree along the band, and at $k_0$ a derivative along the band equals one at fixed energy because $E'=0$. Hence
\begin{equation}
\Lambda=-\frac{a'}{E_0-a_0}-\frac{t'}{t}
=\frac{t'}{t}+\frac{b'}{E_0-b_0},
\end{equation}
where the subscript 0 means evaluation at $k_0$. Averaging the two expressions removes $t'/t$. With $a'=-2V_{ss}d\sin k_0d$ and $b'=-2V_{pp}d\sin k_0d$,
\begin{equation}
\Lambda=d\sin k_0d\left[\frac{V_{ss}}{E_0-a_0}
-\frac{V_{pp}}{E_0-b_0}\right]. \label{Lambda}
\end{equation}

Now put $qL=n\pi+\delta$ with fixed $n\ge1$. Then $\sin qL\simeq(-1)^n\delta$, while the right side of (\ref{rule}) is $\mp(n\pi\Lambda/L)\sin k_0L$ at leading order. Multiplication by $(-1)^n$ gives
\begin{equation}
\delta_{\rm even}=-\delta_{\rm odd}
=(-1)^{n+1}\frac{n\pi\Lambda}{L}\sin k_0L .
\end{equation}
The energy difference follows from the parabola:
\begin{align}
E_{\rm even}-E_{\rm odd}
&=\frac{\hbar^2}{2mL^2}\,2n\pi(\delta_{\rm even}-\delta_{\rm odd})
+O(L^{-4})\nonumber\\
&=(-1)^{n+1}\frac{2\pi^2\hbar^2n^2\Lambda}{mL^3}\sin k_0L+O(L^{-4}). \label{result}
\end{align}
Comparison with (\ref{form}) identifies $2\eta=|\Lambda|$ and $\varphi=\pm\pi/2$.

For $n=1$ the condition can be written $q(L\mp\Lambda\sin k_0L)\simeq\pi$, upper sign even. The parities see slightly different effective widths. Confinement energy supplies $L^{-2}$, and its response to a fixed change of width supplies the third power.

\section{Where the law changes or fails}

The expansion needs $n\pi|\Lambda|/L\ll1$, a level within the parabolic part of the band, and $q$ small compared with $k_0$ and $\pi/d-k_0$. Near a zero of $\sin k_0L$ the leading term can be smaller than the remainder. The inverse cube then still describes the envelope, but not the splitting of that particular well.

The leading term is absent if $\Lambda=0$. A clear case is $\varepsilon_s=\varepsilon_p$ and $V_{ss}=V_{pp}$. Then $a=b$, so (\ref{g}) gives $g^2=1$: the mixture is constant along each branch, $R=0$, and both parities obey $\sin qL=0$. Two valleys and two sharp walls are thus insufficient in this model; the orbital mixture must vary with $k$. Diagonalization with zero on-site energies, $V_{ss}=V_{pp}=-1$ eV, $V_{sp}=0.5$ eV and $L=80d$ gave no splitting at machine precision.

A second limit is a strong electric field $\mathcal E$ that presses the electron against one wall. Put this wall at $x=0$. The envelope obeys
\begin{equation}
-\frac{\hbar^2}{2m}F''+(e\mathcal Ex-E)F=0,\qquad F(0)=0,
\end{equation}
with $E$ measured from $E_0$. Multiply by $F'$ and integrate from $0$ to $\infty$. The first term gives $(\hbar^2/4m)F'(0)^2$; integration by parts turns the second into $-e\mathcal E/2$, since $F$ is normalized. Therefore $(\hbar^2/2m)F'(0)^2=e\mathcal E$. One wall alone has no interference factor, and its splitting is twice its matrix element:
\begin{equation}
\Delta E=2\eta\,\frac{\hbar^2}{2m}F'(0)^2=|\Lambda|e\mathcal E. \label{field}
\end{equation}
The thickness has dropped out. For the silicon parameters below, a 221-layer well (30 nm) at 0.03 MV/cm has a diagonalized splitting of 0.741 meV; (\ref{field}) gives 0.745 meV.

\section{A silicon well about 10 nm thick}

The inputs are rough silicon values: cubic lattice constant $a_{\rm Si}=0.543$ nm, layer spacing $d=a_{\rm Si}/4=0.1358$ nm, $k_0=0.85(2\pi/a_{\rm Si})$ and $m=0.92m_0$. The vertical gap between the two bands at $k_0$ is a model parameter, set to 4 eV. The phase per layer is $k_0d=0.425\pi=1.335$.

A symmetric chain, $\varepsilon_p=-\varepsilon_s$ and $V_{ss}=-V_{pp}=v$, is fixed by these inputs up to the signs of $v$ and $V_{sp}$. Here $b=-a$. With $c=\cos kd$, $c_0=\cos k_0d$ and $w^2=v^2-V_{sp}^2$, completing the square gives
\begin{equation}
E^2=a^2+t^2=E_0^2+4w^2(c-c_0)^2,\qquad
\varepsilon_s=-\frac{2w^2c_0}{v}. \label{square}
\end{equation}
The curvature fixes $w^2=\hbar^2E_0/(4md^2\sin^2k_0d)$. The constant term is $E_0^2=\varepsilon_s^2+4V_{sp}^2-4w^2c_0^2$. Eliminating $\varepsilon_s$ and $v$ leaves, for $y=V_{sp}^2$,
\begin{equation}
4y^2+(4w^2\sin^2k_0d-E_0^2)y-E_0^2w^2=0 .
\end{equation}
Its positive root gives $|V_{sp}|=1.020$ eV and $|v|=1.848$ eV, with $E_0=2$ eV. We take $V_{sp}>0$ and $v>0$, so that $\varepsilon_s=-0.600$ eV. The sign of $V_{sp}$ does not affect the levels. Reversing the sign of $v$, and with it that of $\varepsilon_s$, exchanges the roles of $s$ and $p$: the bands and the size of the splitting are unchanged, but $\Lambda$ changes sign. Since $E_0^2-a_0^2=t_0^2$, equation (\ref{Lambda}) reduces to
\begin{equation}
\Lambda=\frac{vE_0d}{2V_{sp}^2\sin k_0d}=1.83\,d=0.248\ \text{nm}.
\end{equation}

For $L=74d=10.05$ nm the confinement energy is 4.05 meV. The envelope constant $2\pi^2\hbar^2\Lambda/m$ is 405.9 meV\,nm$^3$, so
\begin{equation}
\frac{405.9}{(10.046)^3}\ \text{meV}=0.400\ \text{meV},\qquad
E_{\rm even}-E_{\rm odd}=0.400(-0.988)=-0.395\ \text{meV}.
\end{equation}
For the chosen $v>0$ the even state is lower; for $v<0$ the odd state is. The band inputs fix only the magnitude of the splitting. Diagonalization gives $-0.393$ meV, so the law, before rounding, is too large in magnitude by 0.6\% of the diagonalized value.

The thickness oscillation is rapid: $|\sin k_0L|$ repeats after $1/0.425=2.35$ layers. For 72, 73, 74, 75 and 76 layer spacings the diagonalized splittings are 0.414, 0.026, 0.393, 0.152 and 0.294 meV. Sampling a few thicknesses would not reveal the cubic envelope reliably. The largest splittings in three windows of 20 consecutive widths, starting at 60, 140 and 300 layers, are 0.747 meV at 8.15 nm, 0.0591 meV at 19.01 nm and 0.0060 meV at 40.73 nm. Their fitted exponent is $-2.997$.

The 73-layer well shows the limitation near a zero: the law gives 0.033 meV against the diagonalized 0.026 meV. The shift of $K$ explains this. Expanding (\ref{square}) about $k_0$ gives
\begin{equation}
E-E_0\simeq\frac{2w^2}{E_0}\left[\sin^2(k_0d)\,z^2
+\sin(k_0d)\cos(k_0d)\,z^3\right],\quad z=(k-k_0)d .
\end{equation}
Equation (\ref{Kshift}) then yields $(K-k_0)d=-\frac12\cot(k_0d)(qd)^2$. With $qL\simeq\pi$, the phase $KL$ changes by
\begin{equation}
-\frac{\pi^2}{2}\cot(k_0d)\,\frac dL=-\frac{1.18}{73}=-0.016 .
\end{equation}
The distance of $k_0L=31.025\pi$ from the zero at $31\pi$ falls from 0.079 to 0.062, and the predicted splitting falls to 0.026 meV.

This correction is one power of $d/L$ smaller than the envelope. Accordingly, the largest error of the signed law, relative to the local envelope, falls from 0.019 for widths of 60--79 layers to 0.010 for 120--139 layers. An asymmetric chain with $(\varepsilon_s,\varepsilon_p,V_{ss},V_{pp},V_{sp})=(-0.5,0.8,1.7,-2.0,1.0)$ eV shows the same halving, from 0.038 to 0.019. The $n^2$ factor was tested at 140 layers: the ratios of diagonalized splitting to law for $n=1,2,3$ are 0.9990, 0.9945 and 0.9855.

\section{Relation to a real silicon well}

The spacing, valley position and mass are close to those of silicon, but the chain is not its full band structure. Its lower band is the mirror image of the upper one, so its valence maximum lies at $k_0$, unlike that of silicon. The hard-wall chain also has two states near the middle of the gap, about 2 eV below the well levels and localized at its ends; they are not well levels and are left out here. Within the symmetric chain, the 4 eV gap, together with $k_0$ and $m$, sets the orbital mixing. With $k_0$, $m$ and $L$ fixed, gaps of 3 and 5 eV change the 0.393 meV splitting to 0.435 and 0.366 meV. In silicon itself the bands about 4 eV below the valley are transverse $p$ states, which do not couple to it along the growth axis. The valence band that does couple lies about 10.5 eV below, and a gap of that size in the chain gives 0.300 meV. Real Si/SiGe wells break the hard-wall assumption more seriously. A rough 150 meV barrier, added as an abrupt step to both orbitals, lowers the largest splitting between 70 and 78 layers from 0.414 to 0.077 meV. Penetration into the barriers, with a decay length of 0.53 nm, widens the well: for 74 layers the diagonalized lowest level corresponds to an effective width of 10.95 nm. The resulting factor $(10.05/10.95)^3=0.77$ is far too weak to explain the reduction; the wall coupling itself must also be smaller. How much smaller depends on how the step is shared between the orbitals, which the band offset does not fix: about the same offset placed on one orbital alone gives roughly 0.19 meV. The value 0.077 meV is therefore not a prediction either. Measured splittings in Si/SiGe quantum dots are very roughly of order 0.1 meV and vary strongly between devices. The hard-wall value should not be used as a prediction for them.

Electric fields matter at modest strength. The potential drop across the example well equals the 12.15 meV spacing of its first two levels at 0.012 MV/cm. With hard walls retained, fields of 0.01, 0.03 and 0.10 MV/cm give splittings of 0.446, 0.782 and 2.45 meV. The last is close to $\Lambda e\mathcal E=2.48$ meV: the field has replaced thickness as the controlling quantity. The coefficient $\Lambda$ belongs to the hard wall; with the 150 meV step above, the same field gives only about a quarter of this splitting.

Interface steps change the phase of the wall coupling. If half the electron's area sees one wall displaced outward by one layer, the magnitude of that wall's average coupling is multiplied by $|1+e^{2ik_0d}|/2=|\cos k_0d|=0.23$. Adding the other, flat wall of the 74-layer well leaves 0.58 of the original splitting. This estimate assumes an unchanged lateral density. Alloy disorder is not included and can also couple the valleys.

Each valley level has two spin states. At an electron $g$ factor of 2, the Zeeman energy equals the 0.393 meV splitting at 3.4 T. Near that field the upper spin state of the lower valley meets the lower spin state of the upper valley, and spin-orbit coupling, omitted here, can mix them. Thermal energy equals the splitting at 4.6 K; at 0.1 K it is 0.009 meV. The four in-plane valleys are assumed to have been raised by tensile strain and are also omitted. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
lattice constant (rough input)      0.543 nm
layer spacing d                     0.13575 nm
valley position (rough input)       0.85 x 2pi/a
valley phase per layer k0 d         1.3352 rad
longitudinal mass (rough input)     0.92 m0
vertical gap at valley (model)      4.0 eV
es = -ep                            -0.6004 eV
Vss = -Vpp                          1.8483 eV
Vsp                                 1.0195 eV
band minimum E0                     2.0000 eV
Lam                                 0.2483 nm
Lam / d                             1.8287
envelope constant                   405.9 meV nm^3
well width                          74 d = 10.046 nm
confinement energy, n=1             4.050 meV
spacing n=1 to n=2                  12.15 meV
sin(k0 L)                           -0.9877
envelope at this width              0.4004 meV
E_even-E_odd, law                   -0.3955 meV
E_even-E_odd, diagonalized          -0.3930 meV
width 72 d: |law|, diagonalized     0.4134, 0.4139 meV
width 73 d: |law|, diagonalized     0.0327, 0.0258 meV
width 75 d: |law|, diagonalized     0.1472, 0.1520 meV
width 76 d: |law|, diagonalized     0.2990, 0.2944 meV
window peak at 60 d = 8.15 nm     0.74692 meV
window peak at 140 d = 19.01 nm     0.05907 meV
window peak at 300 d = 40.73 nm     0.00601 meV
fitted envelope exponent            -2.9966
silicon max scaled error, 60-79/120-139 d  0.0190, 0.0099
general max scaled error, 60-79/120-139 d  0.0383, 0.0193
diagonalized/law for n=1,2,3        0.9990, 0.9945, 0.9855
constant-mixture control splitting  0.0e+00 meV
field limit 0.03 MV/cm: law, chain  0.7448, 0.7406 meV
example well in 0.01 MV/cm           0.4459 meV
example well in 0.03 MV/cm           0.7822 meV
example well in 0.10 MV/cm           2.4523 meV
field with drop = level spacing     0.0121 MV/cm
barrier height (rough input)        150 meV
decay length in barrier             0.533 nm
largest, 70-78 d, hard wall         0.4139 meV
largest, 70-78 d, finite barrier    0.0768 meV
left after half-area 1-layer step   0.577 of splitting
one-wall coupling left after step   0.233
splitting if vertical gap 3 eV     0.4345 meV
splitting if vertical gap 5 eV     0.3656 meV
temperature with kT = splitting     4.56 K
kT at 0.1 K                         0.0086 meV
Zeeman = valley splitting (g=2) at  3.39 T
\end{verbatim}
